# Momentum matching and bias-selected resonances in tunnelling between twisted honeycomb monolayers: test program

```python
"""Momentum-matched tunnelling between two twisted honeycomb monolayers.

Result under test: Bloch states couple only if k1 + G1 = k2 + G2. For Dirac
cones displaced by q, with Q = hbar v |q|, and Dirac-point offset Delta,
like bands intersect for Delta < Q, opposite bands for Delta > Q, and the
tunnelling is resonant at Delta = Q. In neutral, ungated layers at T = 0
  e V = Delta + 2 hbar v sqrt(pi C Delta),  C = eps0 eps_r / (e^2 d),
and no current flows for e V < Q if lifetime broadening is neglected.
Symbols: kappa = hbar v (eV nm); S = momentum integral of the squared,
normalised matrix element times the energy delta function inside the bias
window; w = tunnelling amplitude, a constant chosen freely to set the scale
of the current, not derived from the test kernel. Layer 1 has the higher
Dirac point, which is the zero of energy. Lengths are in nm and energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import gamma

a = 0.25
velocity = 1.0e6
twist_deg = 1.0
barrier = 1.5
eps_r = 4.0
w = 1.0e-5
rms = 5.0e-3
hbar_eVs = const.hbar / const.e
kappa = hbar_eVs * velocity * 1e9
C = const.epsilon_0 * eps_r / const.e * 1e-9 / barrier

A = a * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
B = 2 * np.pi * np.linalg.inv(A).T
area = abs(np.linalg.det(A))
K = (2 * B[0] + B[1]) / 3
G_star = np.array([0 * B[0], -B[0], -B[0] - B[1]])
K_star = K + G_star
tau = np.array([[0.0, 0.0], (A[0] + A[1]) / 3])
bonds = np.array([tau[1], tau[1] - A[0], tau[1] - A[1]])


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


def integer_grid(n):
    i = np.arange(-n, n + 1)
    return np.array(np.meshgrid(i, i)).reshape(2, -1).T


# --- Matching rule: real-space sum against reciprocal-space sum ---
alpha, height = 20.0, 0.35


def hopping(r):
    return np.exp(-alpha * (np.sqrt(r**2 + height**2) - height))


def hopping_ft(p, h=height):
    s = np.sqrt(p**2 + alpha**2)
    return (2 * np.pi * alpha * (1 + h * s) / s**3
            * np.exp(-h * (s - alpha)))


m = 2
L1 = m * A[0] + (m + 1) * A[1]
L2 = -(m + 1) * A[0] + (2 * m + 1) * A[1]
image = (m + 1) * A[0] + m * A[1]
angle_c = np.arctan2(L1[1], L1[0]) - np.arctan2(image[1], image[0])
rot_c = rotation(angle_c)
block = np.array([2 * L1, L2])
points = integer_grid(30) @ A
fractions = points @ np.linalg.inv(block)
cells = points[np.all(np.floor(fractions + 1e-9) == 0, axis=1)]
assert len(cells) == 2 * (m * m + m * (m + 1) + (m + 1)**2)
layer2_cells = integer_grid(40) @ A @ rot_c.T


def real_space_element(k1, k2, x1, x2):
    r1 = cells + tau[x1]
    r2 = layer2_cells + rot_c @ tau[x2]
    dist = np.linalg.norm(r1[:, None, :] - r2[None, :, :], axis=2)
    left, right = np.exp(-1j * r1 @ k1), np.exp(1j * r2 @ k2)
    return left @ hopping(dist) @ right / len(cells)


def matched_element(k1, k2, x1, x2):
    g1 = integer_grid(7) @ B
    g2 = integer_grid(10) @ B @ rot_c.T
    gap = (k1 + g1)[:, None, :] - (k2 + g2)[None, :, :]
    i, j = np.where(np.linalg.norm(gap, axis=2) < 1e-6)
    phase = np.exp(1j * (g1[i] @ tau[x1] - g2[j] @ (rot_c @ tau[x2])))
    p = np.linalg.norm(k1 + g1[i], axis=1)
    return np.sum(hopping_ft(p) * phase) / area


k1 = K + np.array([0.31, -0.17])
scale = hopping_ft(np.linalg.norm(K)) / area
match_error = 0.0
for G in G_star:
    k2 = k1 + G - rot_c @ G
    for x1 in range(2):
        for x2 in range(2):
            direct = real_space_element(k1, k2, x1, x2)
            formula = matched_element(k1, k2, x1, x2)
            match_error = max(match_error, abs(direct - formula) / scale)
            assert abs(direct) > 0.1 * scale
assert match_error < 1e-8
super_recip = 2 * np.pi * np.linalg.inv(np.array([L1, L2])).T
forbidden = abs(real_space_element(k1, k1 + super_recip[0] / 2, 0, 1)) / scale
assert forbidden < 1e-8


# --- Derived formulas; the returned S is multiplied by kappa squared ---
def overlap_sum(offset, bias, Q):
    offset = np.asarray(offset, dtype=float)
    result = np.zeros_like(offset)
    inter = (offset > Q) & (offset <= bias)
    u = offset[inter]
    result[inter] = u**2 / (16 * np.pi * np.sqrt(u**2 - Q**2))
    if bias > Q:
        intra = offset < Q
        u = offset[intra]
        top = ((2 - u**2 / Q**2) * bias * np.sqrt(bias**2 - Q**2)
               - u**2 * np.arccosh(bias / Q))
        result[intra] = top / (8 * np.pi**2 * np.sqrt(Q**2 - u**2))
    return result


def spectral(E, offset, Q, spinor=True):
    x = 2 * E + offset
    P = (offset**2 - Q**2) * (Q**2 - x**2)
    if P <= 0:
        return 0.0
    density = abs(x**2 - offset**2) / (4 * np.pi**2 * np.sqrt(P))
    factor = 1 + P / (Q**2 * (x**2 - offset**2)) if spinor else 1.0
    return density * factor


# --- Lattice bands and eigenvectors, integrated over momentum ---
def lattice_sum(angle, offset, low, high, star, spinor=True):
    """S kappa^2 / Q; offset and window edges are in units of Q."""
    n, width = 1200, 0.01
    rot = rotation(angle)
    q = rot @ K_star[star] - K_star[star]
    q_len = np.linalg.norm(q)
    Q_lat = np.sqrt(3) / 2 * a * q_len
    axis = ((np.arange(n) + 0.5) / n * 2 - 1) * 1.25 * q_len
    centre = K_star[star] + q / 2
    px, py = centre[0] + axis[:, None], centre[1] + axis[None, :]
    f1 = -sum(np.exp(1j * (px * d[0] + py * d[1])) for d in bonds)
    f2 = -sum(np.exp(1j * (px * d[0] + py * d[1])) for d in bonds @ rot.T)
    e1, e2 = abs(f1) / Q_lat, abs(f2) / Q_lat
    c1, c2 = np.conj(f1) / abs(f1), np.conj(f2) / abs(f2)
    total = 0.0
    for s1 in (1, -1):
        for s2 in (1, -1):
            E1, E2 = s1 * e1, s2 * e2 - offset
            mean = (E1 + E2) / 2
            keep = ((mean > low) & (mean < high)
                    & (abs(E1 - E2) < 8 * width))
            delta = np.exp(-(E1[keep] - E2[keep])**2 / (2 * width**2))
            delta /= width * np.sqrt(2 * np.pi)
            if spinor:
                amp = np.conj(1 + s1 * c1[keep]) * (1 + s2 * c2[keep]) / 2
                delta = delta * abs(amp)**2
            total += delta.sum()
    return total * (2.5 / n)**2 / (4 * np.pi**2)


def lattice_at_bias(angle, offset, bias, star):
    fermi = (bias - offset) / 2
    return lattice_sum(angle, offset, -offset - fermi, fermi, star)


small = np.radians(0.1)
theta = np.radians(twist_deg)
cases = [(0.6, 2.0, 0), (1.5, 2.0, 1)]
small_ratio, example_ratio = [], []
for offset, bias, star in cases:
    predicted = float(overlap_sum(offset, bias, 1.0))
    small_ratio.append(lattice_at_bias(small, offset, bias, star) / predicted)
    example_ratio.append(
        lattice_at_bias(theta, offset, bias, star) / predicted)
    # One percent covers finite pixels, delta width and band warping.
    assert abs(small_ratio[-1] - 1) < 0.01
assert lattice_at_bias(small, 0.5, 0.9, 2) < 1e-8

for use_spinor in (False, True):
    direct = lattice_sum(small, 1.5, -0.75, -0.45, 2, use_spinor)
    formula = quad(spectral, -0.75, -0.45, args=(1.5, 1.0, use_spinor))[0]
    assert abs(direct / formula - 1) < 0.01

inter_quad = quad(spectral, -1.25, -0.25, args=(1.5, 1.0), limit=200)[0]
assert abs(inter_quad / overlap_sum(1.5, 2.0, 1.0) - 1) < 1e-5
intra_quad = 2 * quad(spectral, 0.2, 0.7, args=(0.6, 1.0), limit=200)[0]
assert abs(intra_quad / overlap_sum(0.6, 2.0, 1.0) - 1) < 1e-5


# --- Electrostatics: closed form against energy minimisation ---
def bias_from_offset(offset):
    return offset + 2 * kappa * np.sqrt(np.pi * C * offset)


def offset_from_bias(bias):
    c = kappa * np.sqrt(np.pi * C)
    return (np.sqrt(c**2 + bias) - c)**2


def capacitor_energy(n, bias):
    k_f = np.sqrt(np.pi * n)
    band = quad(lambda k: 4 * kappa * k * k / (2 * np.pi), 0, k_f)[0]
    return 2 * band + n**2 / (2 * C) - bias * n


q_len = 2 * np.linalg.norm(K) * np.sin(theta / 2)
for K_j in K_star:
    shift = rotation(theta) @ K_j - K_j
    assert abs(np.linalg.norm(shift) - q_len) < 1e-10
Q = kappa * q_len
V_res = bias_from_offset(Q)
for test_bias in (0.3, V_res, 1.0):
    best = minimize_scalar(capacitor_energy, bounds=(1e-6, C * test_bias),
                           args=(test_bias,), method="bounded",
                           options={"xatol": 1e-10})
    assert abs(best.x / C / offset_from_bias(test_bias) - 1) < 1e-4

# --- Average over a Gaussian spread of the offset at fixed bias ---
nodes, weights = np.polynomial.legendre.leggauss(240)


def averaged_sum(bias, mean, spread):
    low = max(0.0, mean - 8 * spread)
    high = min(bias, mean + 8 * spread)
    total = 0.0
    for sign, lo, hi in ((-1, low, min(high, Q)), (1, max(low, Q), high)):
        if hi <= lo:
            continue
        y0, y1 = sorted((np.sqrt(abs(lo - Q)), np.sqrt(abs(hi - Q))))
        y = (y0 + y1) / 2 + (y1 - y0) / 2 * nodes
        u = Q + sign * y**2
        gauss = np.exp(-(u - mean)**2 / (2 * spread**2))
        gauss /= spread * np.sqrt(2 * np.pi)
        values = 2 * y * gauss * overlap_sum(u, bias, Q)
        total += (y1 - y0) / 2 * np.sum(weights * values)
    return total


current_factor = 2 * np.pi * const.e / hbar_eVs * 12 * w**2 / kappa**2 * 1e15


def current(bias):
    return current_factor * averaged_sum(bias, offset_from_bias(bias), rms)


coef_inter = Q**2 / (16 * np.pi * np.sqrt(2 * Q))
coef_intra = (V_res * np.sqrt(V_res**2 - Q**2)
              - Q**2 * np.arccosh(V_res / Q))
coef_intra /= 8 * np.pi**2 * np.sqrt(2 * Q)
gauss_factor = 2**0.25 * gamma(0.25) / (2 * np.sqrt(2 * np.pi))


def leading_peak(spread):
    return gauss_factor * (coef_inter + coef_intra) / np.sqrt(spread)


narrow = 5e-5
assert abs(averaged_sum(V_res, Q, narrow) / leading_peak(narrow) - 1) < 5e-3

valley = minimize_scalar(lambda u: float(overlap_sum(u, 10.0, 1.0)),
                         bounds=(1.05, 3.0), method="bounded")
assert abs(valley.x - np.sqrt(2)) < 1e-4
V_valley = bias_from_offset(np.sqrt(2) * Q)
peak = minimize_scalar(lambda V: -current(V), bounds=(V_res - 0.08,
                       V_res + 0.06), method="bounded")
V_peak, J_peak = peak.x, -peak.fun
assert J_peak >= current(V_res) > current(V_valley)
assert current(0.15) == 0.0 and 0.15 < Q

K_len = np.linalg.norm(K)
print(f"lattice constant a = {a:.2f} nm")
print(f"Dirac velocity = {velocity:.1e} m/s")
print(f"hbar v = {kappa:.4f} eV nm")
print(f"twist = {twist_deg:.1f} deg")
print(f"barrier thickness = {barrier:.1f} nm, eps_r = {eps_r:.1f}")
print(f"amplitude w = {w * 1e3:.3f} meV")
print(f"rms offset spread = {rms * 1e3:.1f} meV")
print(f"|K| = {K_len:.4f} 1/nm")
print(f"momentum shift |q| = {q_len:.4f} 1/nm")
print(f"Q = hbar v |q| = {Q:.4f} eV")
print(f"C = eps0 eps_r/(e^2 d) = {C:.4f} 1/(eV nm^2)")
print(f"resonant bias = {V_res:.4f} V")
print(f"Fermi energy from Dirac point at resonance = {(V_res-Q)/2:.4f} eV")
print(f"carrier density per layer at resonance = {C*Q*1e14:.3e} 1/cm^2")
print(f"commensurate test twist = {np.degrees(angle_c):.3f} deg")
print(f"matching test, largest relative error = {match_error:.1e}")
print(f"forbidden element / first-star scale = {forbidden:.1e}")
print(f"test kernel decay rate = {alpha:.1f} 1/nm")
for h in (height, barrier):
    ratio = hopping_ft(2 * K_len, h) / hopping_ft(K_len, h)
    print(f"kernel ratio t(2K)/t(K), separation {h:.2f} nm = {ratio:.2e}")
for (offset, bias, _), r0, r1 in zip(cases, small_ratio, example_ratio):
    print(f"lattice/cone S, Delta={offset:.1f}Q, eV={bias:.1f}Q: "
          f"{r0:.4f} at 0.1 deg, {r1:.4f} at {twist_deg:.1f} deg")
for V in (0.15, 0.25, 0.40, V_res, 0.65, V_valley, 1.0):
    print(f"V = {V:.4f} V: Delta = {offset_from_bias(V):.4f} eV, "
          f"J = {current(V):.3f} nA/um^2")
print(f"averaged peak bias = {V_peak:.4f} V")
print(f"averaged peak current = {J_peak:.3f} nA/um^2")
print(f"peak/minimum current ratio = {J_peak / current(V_valley):.2f}")
print(f"Gaussian peak prefactor = {gauss_factor:.4f}")
print(f"intraband/interband singular coefficient = "
      f"{coef_intra / coef_inter:.3f}")
print(f"leading-law current at resonant bias = "
      f"{current_factor * leading_peak(rms):.3f} nA/um^2")
for degrees in (0.5, 1.0, 1.5, 2.0):
    Q_t = kappa * 2 * K_len * np.sin(np.radians(degrees) / 2)
    print(f"twist {degrees:.1f} deg: Q = {Q_t:.4f} eV, "
          f"resonant bias = {bias_from_offset(Q_t):.4f} V")
print("tests ok")
```

It prints:

```
lattice constant a = 0.25 nm
Dirac velocity = 1.0e+06 m/s
hbar v = 0.6582 eV nm
twist = 1.0 deg
barrier thickness = 1.5 nm, eps_r = 4.0
amplitude w = 0.010 meV
rms offset spread = 5.0 meV
|K| = 16.7552 1/nm
momentum shift |q| = 0.2924 1/nm
Q = hbar v |q| = 0.1925 eV
C = eps0 eps_r/(e^2 d) = 0.1474 1/(eV nm^2)
resonant bias = 0.5855 V
Fermi energy from Dirac point at resonance = 0.1965 eV
carrier density per layer at resonance = 2.837e+12 1/cm^2
commensurate test twist = 13.174 deg
matching test, largest relative error = 3.0e-15
forbidden element / first-star scale = 6.8e-16
test kernel decay rate = 20.0 1/nm
kernel ratio t(2K)/t(K), separation 0.35 nm = 4.68e-03
kernel ratio t(2K)/t(K), separation 1.50 nm = 1.66e-09
lattice/cone S, Delta=0.6Q, eV=2.0Q: 1.0000 at 0.1 deg, 1.0011 at 1.0 deg
lattice/cone S, Delta=1.5Q, eV=2.0Q: 1.0001 at 0.1 deg, 1.0007 at 1.0 deg
V = 0.1500 V: Delta = 0.0208 eV, J = 0.000 nA/um^2
V = 0.2500 V: Delta = 0.0499 eV, J = 21.700 nA/um^2
V = 0.4000 V: Delta = 0.1070 eV, J = 74.309 nA/um^2
V = 0.5855 V: Delta = 0.1925 eV, J = 344.705 nA/um^2
V = 0.6500 V: Delta = 0.2251 eV, J = 36.838 nA/um^2
V = 0.7395 V: Delta = 0.2722 eV, J = 32.465 nA/um^2
V = 1.0000 V: Delta = 0.4197 eV, J = 39.805 nA/um^2
averaged peak bias = 0.5801 V
averaged peak current = 370.762 nA/um^2
peak/minimum current ratio = 11.42
Gaussian peak prefactor = 0.8600
intraband/interband singular coefficient = 4.431
leading-law current at resonant bias = 332.408 nA/um^2
twist 0.5 deg: Q = 0.0962 eV, resonant bias = 0.3741 V
twist 1.0 deg: Q = 0.1925 eV, resonant bias = 0.5855 V
twist 1.5 deg: Q = 0.2887 eV, resonant bias = 0.7700 V
twist 2.0 deg: Q = 0.3849 eV, resonant bias = 0.9407 V
tests ok
```
